# Why alpha, and not z, tells bonds apart at their centres: verification in Python

```python
"""
Result under test: at an inversion centre of a closed-shell system with at
least one occupied ungerade orbital, z = tau_W/tau is zero, whereas
alpha = (tau - tau_W)/tau_unif equals
    sum_u |grad phi_u|^2 / (C * n_g^(5/3))
and can therefore still differ from one bond to another, although the ranges
for different kinds of bond overlap.
Symbols (Hartree atomic units):
  n        electron density, 2 sum phi_i^2
  tau      positive kinetic energy density, sum |grad phi_i|^2
  tau_W    |grad n|^2 / (8 n)
  tau_unif C n^(5/3), C = (3/10)(3 pi^2)^(2/3)
  s        reduced gradient |grad n| / (2 (3 pi^2)^(1/3) n^(4/3))
Molecules: restricted Hartree-Fock. Metal: nearly free
electrons in a weak cosine potential, without ion cores.
"""
import numpy as np
from scipy.optimize import minimize_scalar, brentq
from pyscf import gto, scf, lib

lib.num_threads(1)
C = 0.3 * (3 * np.pi**2) ** (2 / 3)
CENTRE = np.zeros(3)
X_DIR, Z_DIR = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])


def run_hf(atoms, basis):
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def diatomic(symbol, length, basis):
    half = length / 2
    return run_hf([(symbol, (0, 0, -half)), (symbol, (0, 0, half))], basis)


def orbitals(mf, point):
    """Values and gradients of the occupied orbitals at one point."""
    ao = mf.mol.eval_gto("GTOval_sph_deriv1", np.array([point], dtype=float))
    occ = mf.mo_coeff[:, mf.mo_occ > 0]
    mo = ao[:, 0, :] @ occ
    return mo[0], mo[1:]


def density(mf, point):
    return 2 * np.sum(orbitals(mf, point)[0] ** 2)


def ingredients(mf, point):
    """n, tau, tau_W, z, alpha from orbital values and gradients."""
    phi, grad = orbitals(mf, point)
    n = 2 * np.sum(phi**2)
    tau = np.sum(grad**2)
    tau_w = np.sum((4 * grad @ phi) ** 2) / (8 * n)
    z = tau_w / tau if tau > 1e-16 else np.nan
    return n, tau, tau_w, z, (tau - tau_w) / (C * n ** (5 / 3))


def fd_density_gradient(mf, point, h=1e-3):
    return np.array([(density(mf, point + h * e) - density(mf, point - h * e))
                     / (2 * h) for e in np.eye(3)])


def curvature(mf, direction, h=0.02):
    return (density(mf, h * direction) - 2 * density(mf, CENTRE)
            + density(mf, -h * direction)) / h**2


def parity_alpha(mf, h=1e-3):
    """alpha at the centre from parity: density of gerade orbitals and
    finite-difference gradients of ungerade orbitals only."""
    probe = np.array([0.31, 0.17, 0.43])
    plus, minus = orbitals(mf, probe)[0], orbitals(mf, -probe)[0]
    assert np.allclose(np.abs(plus), np.abs(minus), atol=1e-5)
    ungerade = plus * minus < 0
    n_g = 2 * np.sum(orbitals(mf, CENTRE)[0][~ungerade] ** 2)
    tau_u = 0.0
    for e in np.eye(3):
        slope = (orbitals(mf, h * e)[0] - orbitals(mf, -h * e)[0]) / (2 * h)
        tau_u += np.sum(slope[ungerade] ** 2)
    return tau_u / (C * n_g ** (5 / 3)), int(ungerade.sum())


def best_length(symbol, basis, low, high):
    res = minimize_scalar(lambda r: diatomic(symbol, r, basis).e_tot,
                          bounds=(low, high), method="bounded",
                          options={"xatol": 1e-3})
    assert low + 0.05 < res.x < high - 0.05
    return res.x


def show(label, values):
    n, tau, _, z, alpha = values
    ztext = "0/0" if np.isnan(z) else f"{abs(z):.4f}"
    print(f"{label}: n={n:.5f} bohr^-3, tau={tau:.3e} Ha/bohr^3, "
          f"z={ztext}, alpha={abs(alpha):.4f}")


H_BASIS, LI_BASIS = "aug-cc-pvdz", "def2-tzvpp"
print(f"Basis sets: H2 and H2 pair {H_BASIS}; Li2, N2, LiH {LI_BASIS}")
print(f"C = {C:.5f} (tau_unif = C n^(5/3), atomic units)")

# ---- H2: one orbital -------------------------------------------------------
r_h2 = best_length("H", H_BASIS, 1.1, 1.8)
h2 = diatomic("H", r_h2, H_BASIS)
h2_mid = ingredients(h2, CENTRE)
print(f"H2 computed bond length = {r_h2:.3f} bohr")
show("H2 centre", h2_mid)
assert h2_mid[1] < 1e-16 and abs(h2_mid[4]) < 1e-10
for shift in (0.05, 0.3):
    p = shift * Z_DIR
    n, tau, _, _, _ = ingredients(h2, p)
    z_fd = np.sum(fd_density_gradient(h2, p) ** 2) / (8 * n * tau)
    assert abs(z_fd - 1) < 1e-3
    print(f"H2, {shift:.2f} bohr from centre on axis: z = {z_fd:.4f}")

# ---- Li2: covalent single bond with cores -----------------------------------
r_li2 = best_length("Li", LI_BASIS, 4.5, 6.2)
li2 = diatomic("Li", r_li2, LI_BASIS)
li2_mid = ingredients(li2, CENTRE)
li2_parity, li2_nu = parity_alpha(li2)
assert li2_mid[3] < 1e-10
assert abs(li2_parity / li2_mid[4] - 1) < 1e-3
print(f"Li2 computed bond length = {r_li2:.3f} bohr")
show("Li2 centre", li2_mid)
print(f"Li2 occupied ungerade orbitals = {li2_nu}, "
      f"alpha from parity formula = {li2_parity:.4f}")
li2_big = ingredients(diatomic("Li", r_li2, "def2-qzvpp"), CENTRE)
assert abs(li2_big[4] - li2_mid[4]) < 0.1
print(f"Li2 centre, def2-qzvpp, same length: alpha = {li2_big[4]:.4f}")

# Relation between alpha, s and z at a general point, s from differences of n.
p = np.array([0.6, 0.2, 0.9])
n, tau, tau_w, z, alpha = ingredients(li2, p)
s = (np.linalg.norm(fd_density_gradient(li2, p))
     / (2 * (3 * np.pi**2) ** (1 / 3) * n ** (4 / 3)))
assert abs(5 * s**2 / 3 * (1 / z - 1) / alpha - 1) < 1e-3

# Width of the dip in z, perpendicular to the bond.
curv_perp, curv_axis = curvature(li2, X_DIR), curvature(li2, Z_DIR)
width = np.sqrt(8 * li2_mid[0] * li2_mid[1]) / abs(curv_perp)
x_small = 0.1 * width
z_direct = ingredients(li2, x_small * X_DIR)[3]
z_model = x_small**2 / (x_small**2 + width**2)
assert abs(z_direct / z_model - 1) < 0.1  # next order in displacement omitted
print(f"Li2 density curvature: across bond {curv_perp:.3e}, "
      f"along bond {curv_axis:.3e} bohr^-5")
print(f"Li2 dip width w across bond = {width:.3f} bohr")
print(f"Li2 z at 0.1 w: direct {z_direct:.5f}, dip formula {z_model:.5f}")
for x in (0.25, 0.5, 1.0, 2.0):
    v = ingredients(li2, x * X_DIR)
    print(f"Li2, {x:.2f} bohr across bond: z={v[3]:.4f}, alpha={v[4]:.4f}")

# ---- N2: multiple bond ------------------------------------------------------
r_n2 = 2.0
n2 = diatomic("N", r_n2, LI_BASIS)
n2_mid = ingredients(n2, CENTRE)
n2_parity, n2_nu = parity_alpha(n2)
assert n2_mid[3] < 1e-10 and abs(n2_parity / n2_mid[4] - 1) < 1e-3
show(f"N2 centre (chosen length {r_n2:.1f} bohr)", n2_mid)
grad_n2 = orbitals(n2, CENTRE)[1]
pi_share = np.sum(grad_n2[:2] ** 2) / np.sum(grad_n2**2)
print(f"N2 occupied ungerade orbitals = {n2_nu}, "
      f"share of tau from pi orbitals = {pi_share:.3f}")

# ---- LiH: no inversion centre -----------------------------------------------
r_lih = 3.0
lih = run_hf([("Li", (0, 0, 0)), ("H", (0, 0, r_lih))], LI_BASIS)


def axial_slope(pos):
    phi, grad = orbitals(lih, pos * Z_DIR)
    return 4 * grad[2] @ phi


crit = brentq(axial_slope, 0.7, 2.4, xtol=1e-12)
lih_crit = ingredients(lih, crit * Z_DIR)
lih_mid = ingredients(lih, r_lih / 2 * Z_DIR)
assert lih_crit[3] < 1e-10 and lih_mid[3] > 1e-3
print(f"LiH chosen length {r_lih:.1f} bohr; density critical point "
      f"{crit:.3f} bohr from Li")
show("LiH critical point", lih_crit)
show("LiH geometric midpoint", lih_mid)

# ---- Two parallel H2 molecules: closed-shell contact --------------------------
print("H2 pair: molecules parallel, centres R apart, at the pair centre")
pair_alpha = {}
for sep in (5.0, 6.0, 7.0, 8.0):
    def pair(lower, upper):
        return run_hf([(name, (sx * r_h2 / 2, 0, sz * sep / 2))
                       for name, sz in ((lower, -1), (upper, 1))
                       for sx in (-1, 1)], H_BASIS)
    full = pair("H", "H")
    frag_a, frag_b = pair("H", "ghost-H"), pair("ghost-H", "H")
    v = ingredients(full, CENTRE)
    assert v[3] < 1e-10
    assert abs(parity_alpha(full)[0] / v[4] - 1) < 1e-3
    a_val, a_grad = orbitals(frag_a, CENTRE)
    kappa = np.linalg.norm(a_grad) / abs(a_val[0])
    overlap = abs(frag_a.mo_coeff[:, 0] @ full.get_ovlp()
                  @ frag_b.mo_coeff[:, 0])
    n_frag = 4 * a_val[0] ** 2 / (1 + overlap)
    formula = (kappa**2 * (1 + overlap)
               / (2 * (1 - overlap) * C * n_frag ** (2 / 3)))
    assert abs(formula / v[4] - 1) < 0.1  # fragments are not relaxed
    pair_alpha[sep] = v[4]
    e_int = full.e_tot - frag_a.e_tot - frag_b.e_tot
    show(f"R={sep:.0f} bohr", v)
    print(f"  kappa={kappa:.3f} bohr^-1, S={overlap:.4f}, fragment formula "
          f"alpha={formula:.3f}, HF interaction={1000 * e_int:.3f} mHa")
values = list(pair_alpha.values())
assert all(b > a for a, b in zip(values, values[1:]))

# ---- Nearly-free-electron metal -----------------------------------------------
SPACING, FERMI = 6.0, 0.12


def metal(v0, x, n_k=2000, m_max=5):
    """Ingredients at x in -v0 cos(Gx); motion in y and z is free."""
    g = 2 * np.pi / SPACING
    m = np.arange(-m_max, m_max + 1)
    ks = (np.arange(n_k) + 0.5) / n_k * g - g / 2
    n = dn = tau = 0.0
    coupling = -v0 / 2 * (np.eye(len(m), k=1) + np.eye(len(m), k=-1))
    for k in ks:
        q = k + m * g
        energy, vec = np.linalg.eigh(np.diag(q**2 / 2) + coupling)
        for e, c in zip(energy, vec.T):
            k2 = 2 * (FERMI - e)  # squared radius of the occupied disc
            if k2 <= 0:
                break
            wave = np.exp(1j * q * x)
            phi, dphi = c @ wave, c @ (1j * q * wave)
            area = k2 / (4 * np.pi)
            n += 2 * abs(phi) ** 2 * area
            dn += 4 * (phi.conjugate() * dphi).real * area
            tau += abs(dphi) ** 2 * area + abs(phi) ** 2 * k2**2 / (8 * np.pi)
    weight = g / n_k / (2 * np.pi)
    n, dn, tau = n * weight, dn * weight, tau * weight
    tau_w = dn**2 / (8 * n)
    return n, tau, tau_w, tau_w / tau, (tau - tau_w) / (C * n ** (5 / 3))


print(f"Metal model: plane spacing {SPACING:.1f} bohr, "
      f"Fermi level {FERMI:.2f} Ha; midway between ion planes")
metal_alpha = {}
for v0 in (0.0, 0.005, 0.01):
    v = metal(v0, SPACING / 2)
    assert v[3] < 1e-10
    metal_alpha[v0] = v[4]
    show(f"V0={v0:.3f} Ha", v)
assert abs(metal_alpha[0.0] - 1) < 1e-3
assert abs(metal_alpha[0.005] - 1) < abs(metal_alpha[0.01] - 1) < 0.5

# ---- The ordering that z cannot see ---------------------------------------------
assert abs(h2_mid[4]) < li2_mid[4] < 0.5 < metal_alpha[0.01] < pair_alpha[6.0]
assert n2_mid[4] < 1 and pair_alpha[6.0] > 3
print("no test failed")
```

Printed output:

```
Basis sets: H2 and H2 pair aug-cc-pvdz; Li2, N2, LiH def2-tzvpp
C = 2.87123 (tau_unif = C n^(5/3), atomic units)
H2 computed bond length = 1.414 bohr
H2 centre: n=0.25537 bohr^-3, tau=8.048e-32 Ha/bohr^3, z=0/0, alpha=0.0000
H2, 0.05 bohr from centre on axis: z = 1.0000
H2, 0.30 bohr from centre on axis: z = 1.0000
Li2 computed bond length = 5.275 bohr
Li2 centre: n=0.01226 bohr^-3, tau=1.050e-04 Ha/bohr^3, z=0.0000, alpha=0.0561
Li2 occupied ungerade orbitals = 1, alpha from parity formula = 0.0561
Li2 centre, def2-qzvpp, same length: alpha = 0.0489
Li2 density curvature: across bond -3.540e-03, along bond -2.615e-03 bohr^-5
Li2 dip width w across bond = 0.907 bohr
Li2 z at 0.1 w: direct 0.00996, dip formula 0.00990
Li2, 0.25 bohr across bond: z=0.0739, alpha=0.0535
Li2, 0.50 bohr across bond: z=0.2688, alpha=0.0466
Li2, 1.00 bohr across bond: z=0.7196, alpha=0.0270
Li2, 2.00 bohr across bond: z=0.9886, alpha=0.0034
N2 centre (chosen length 2.0 bohr): n=0.79020 bohr^-3, tau=7.268e-01 Ha/bohr^3, z=0.0000, alpha=0.3748
N2 occupied ungerade orbitals = 4, share of tau from pi orbitals = 0.971
LiH chosen length 3.0 bohr; density critical point 1.336 bohr from Li
LiH critical point: n=0.04095 bohr^-3, tau=4.514e-02 Ha/bohr^3, z=0.0000, alpha=3.2314
LiH geometric midpoint: n=0.04430 bohr^-3, tau=2.578e-02 Ha/bohr^3, z=0.1503, alpha=1.3757
H2 pair: molecules parallel, centres R apart, at the pair centre
R=5 bohr: n=0.00484 bohr^-3, tau=3.758e-03 Ha/bohr^3, z=0.0000, alpha=9.4466
  kappa=1.172 bohr^-1, S=0.0630, fragment formula alpha=9.436, HF interaction=1.737 mHa
R=6 bohr: n=0.00158 bohr^-3, tau=9.634e-04 Ha/bohr^3, z=0.0000, alpha=15.6616
  kappa=1.073 bohr^-1, S=0.0276, fragment formula alpha=15.545, HF interaction=0.319 mHa
R=7 bohr: n=0.00056 bohr^-3, tau=2.894e-04 Ha/bohr^3, z=0.0000, alpha=26.1211
  kappa=1.000 bohr^-1, S=0.0116, fragment formula alpha=25.976, HF interaction=0.068 mHa
R=8 bohr: n=0.00021 bohr^-3, tau=1.065e-04 Ha/bohr^3, z=0.0000, alpha=49.3610
  kappa=0.998 bohr^-1, S=0.0048, fragment formula alpha=49.215, HF interaction=0.020 mHa
Metal model: plane spacing 6.0 bohr, Fermi level 0.12 Ha; midway between ion planes
V0=0.000 Ha: n=0.00397 bohr^-3, tau=2.859e-04 Ha/bohr^3, z=0.0000, alpha=1.0000
V0=0.005 Ha: n=0.00388 bohr^-3, tau=2.852e-04 Ha/bohr^3, z=0.0000, alpha=1.0382
V0=0.010 Ha: n=0.00379 bohr^-3, tau=2.851e-04 Ha/bohr^3, z=0.0000, alpha=1.0786
no test failed
```
